**Van Roosbroeck–Shockley relation: equilibrium emission from absorption**

The program examines R0 = ∫ dω α n²ω²/(π²c²) / [exp(ω/T) − 1], where R0 is the spontaneous radiative recombination rate per volume, α the net band-to-band absorption coefficient, n the refractive index, ω the photon energy, T the temperature as an energy and c the speed of light, in Hartree atomic units. It asserts the photon mode density against an explicit count in a box, the decay rate of a damped mode against α times the group velocity, and the mode energy against a sum of field and oscillator parts. A weak pulse acting on an interacting two-orbital system in equilibrium confirms, within 0.3%, that emission strength equals net absorption times the Planck occupation. For a two-band model the frequency integral over α is asserted to equal a separate sum over electron wave numbers, for a wide gap, a narrow gap and injected carriers. The wide-gap model at 300 K gives R0 = 1.56×10⁴ cm⁻³ s⁻¹ and a recombination coefficient B = 1.60×10⁻¹⁰ cm³ s⁻¹. In the narrow-gap case the upward rate exceeds the spontaneous rate by 5.6% of the latter; the excess equals the stimulated emission. That ratio is independent of the momentum matrix element, whereas the absolute narrow-gap rates printed lie outside the weak-absorption regime and serve only to compare the two formulas.

## Check in Python

```python
# Result under test: equilibrium spontaneous radiative recombination rate
#   R0 = integral dw alpha(w) n(w)^2 w^2 / (pi^2 c^2) / (exp(w/T) - 1)
# Hartree atomic units; T is an energy, w the photon energy, n the refractive
# index, alpha the net band-to-band absorption coefficient (upward transitions
# minus stimulated emission). Model matter: two parabolic bands with vertical
# transitions; p2 is the full squared momentum matrix element |p|^2.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

pi = np.pi
c = sc.physical_constants["inverse fine-structure constant"][0]
hartree = sc.physical_constants["Hartree energy"][0]
bohr = sc.physical_constants["Bohr radius"][0]
time_au = sc.physical_constants["atomic unit of time"][0]
bohr_cm = 100 * bohr

temp_K = 300.0
T = sc.k * temp_K / hartree
gap = 0.05
m_c, m_v, p2 = 0.1, 0.5, 0.5
m_r = m_c * m_v / (m_c + m_v)
eps_a, eps_b, w_res = 6.0, 4.0, 0.1   # n^2 = a + b w_res^2/(w_res^2 - w^2)


def index(w):
    return np.sqrt(eps_a + eps_b * w_res**2 / (w_res**2 - w**2))


def group_index(w):
    slope = eps_b * w_res**2 * 2 * w / (w_res**2 - w**2)**2
    return index(w) + w * slope / (2 * index(w))


def mode_density(w):
    return index(w)**2 * group_index(w) * w**2 / (pi**2 * c**3)


def planck(w, temp):
    return 1 / np.expm1(w / temp)


# ---- Photon modes: explicit count in a periodic box -------------------------
w_test = 0.05
box = 2 * pi * 60 / (index(w_test) * w_test / c)
m = np.arange(-66, 67)
m_sq = (m[:, None, None]**2 + m[None, :, None]**2 + m[None, None, :]**2)
k_modes = 2 * pi / box * np.sqrt(m_sq)
w_lo, w_hi = 0.98 * w_test, 1.02 * w_test
inside = ((k_modes >= index(w_lo) * w_lo / c)
          & (k_modes < index(w_hi) * w_hi / c))
modes_counted = 2 * np.count_nonzero(inside)
modes_formula = mode_density(w_test) * box**3 * (w_hi - w_lo)
# 1 percent: lattice-point noise of a thin shell
assert abs(modes_counted / modes_formula - 1) < 0.01

# ---- Decay in time of a mode with real k versus alpha * group velocity ------
damping = 1e-4


def k_complex(w):
    eps = eps_a + eps_b * w_res**2 / (w_res**2 - w**2 - 1j * damping * w)
    return np.sqrt(eps) * w / c


alpha_lorentz = 2 * k_complex(w_test + 0j).imag
k_real = k_complex(w_test + 0j).real
w_root, step = w_test + 0j, 1e-6
for _ in range(12):
    slope = (k_complex(w_root + step) - k_complex(w_root - step)) / (2 * step)
    w_root = w_root - (k_complex(w_root) - k_real) / slope
decay_time = -2 * w_root.imag
decay_formula = alpha_lorentz * c / group_index(w_test)
assert abs(decay_time / decay_formula - 1) < 2e-3

# ---- Energy of a dispersive mode: fields plus oscillators, unit |E| ---------
pol = eps_b * w_res**2 / (4 * pi * (w_res**2 - w_test**2))
energy_fields = (eps_a + index(w_test)**2) / (16 * pi)
energy_osc = (4 * pi / (eps_b * w_res**2)) * (w_test**2 + w_res**2) * pol**2 / 4
energy_formula = index(w_test) * group_index(w_test) / (8 * pi)
assert abs((energy_fields + energy_osc) / energy_formula - 1) < 1e-10

# ---- Driven interacting matter: net absorbed energy versus emission ---------
# Fock states: empty, v only, c only, both (with repulsion). Weak resonant pulse.
e_v, e_c, repulsion, mu_test, temp_test = -0.4, 0.6, 0.7, 0.1, 1.0
levels = np.array([0, e_v, e_c, e_v + e_c + repulsion])
number = np.array([0, 1, 1, 2])
weight = np.exp(-(levels - mu_test * number) / temp_test)
weight /= weight.sum()
dipole = np.zeros((4, 4))
dipole[1, 2] = dipole[2, 1] = 1.0
w_pair, width, strength, dt = e_c - e_v, 20.0, 0.002, 0.05
times = np.arange(-6 * width, 6 * width, dt) + dt / 2
pulse = strength * np.cos(w_pair * times) * np.exp(-times**2 / (2 * width**2))
evolution = np.eye(4, dtype=complex)
for field in pulse:
    val, vec = np.linalg.eigh(np.diag(levels) + field * dipole)
    evolution = (vec * np.exp(-1j * val * dt)) @ vec.T @ evolution
rho = evolution @ np.diag(weight) @ evolution.conj().T
absorbed = np.real(np.diag(rho)) @ levels - weight @ levels
flip = abs(np.sum(pulse * np.exp(1j * w_pair * times)) * dt)**2
emission_strength = w_pair * flip * weight[2]
absorption_times_planck = absorbed * planck(w_pair, temp_test)
# 0.3 percent: the pulse is weak but finite
assert abs(absorption_times_planck / emission_strength - 1) < 3e-3


# ---- Two-band model ---------------------------------------------------------
def occupations(k, eg, temp, mu_c, mu_v):
    """f_c, 1-f_c, f_v, 1-f_v at wave number k."""
    x_c = (eg + k**2 / (2 * m_c) - mu_c) / temp
    x_v = (-k**2 / (2 * m_v) - mu_v) / temp
    return expit(-x_c), expit(x_c), expit(-x_v), expit(x_v)


def absorption(w, eg, temp, mu_c, mu_v, upward_only=False):
    """Absorbed power over intensity for a beam of unit electric amplitude."""
    k = np.sqrt(2 * m_r * (w - eg))
    joint_dos = k * m_r / pi**2
    f_c, empty_c, f_v, _ = occupations(k, eg, temp, mu_c, mu_v)
    filling = f_v * empty_c if upward_only else f_v - f_c
    transitions = 2 * pi * (1 / (2 * w))**2 * p2 / 3 * joint_dos * filling
    intensity = c * index(w) / (8 * pi)
    return w * transitions / intensity


def emission_per_pair(w):
    """Golden rule: one-photon vector potential summed over all modes."""
    a_squared = 2 * pi * c**2 / (w * index(w) * group_index(w))
    return 2 * pi * a_squared / c**2 * p2 / 3 * mode_density(w)


nodes, node_weights = np.polynomial.legendre.leggauss(200)


def k_grid(mass, temp):
    k_max = np.sqrt(2 * mass * 40 * temp)
    return k_max * (nodes + 1) / 2, k_max * node_weights / 2


def rate_microscopic(eg, temp, mu_c, mu_v):
    k, dk = k_grid(m_r, temp)
    f_c, _, _, empty_v = occupations(k, eg, temp, mu_c, mu_v)
    w = eg + k**2 / (2 * m_r)
    return np.sum(dk * k**2 / pi**2 * emission_per_pair(w) * f_c * empty_v)


def spectral_rate(w, eg, temp, mu_c, mu_v, upward_only=False):
    alpha = absorption(w, eg, temp, mu_c, mu_v, upward_only)
    photons = planck(w - (mu_c - mu_v), temp)
    return alpha * index(w)**2 * w**2 / (pi**2 * c**2) * photons


def rate_from_absorption(eg, temp, mu_c, mu_v, upward_only=False):
    return quad(spectral_rate, eg, eg + 40 * temp, epsabs=0, epsrel=1e-9,
                limit=300, args=(eg, temp, mu_c, mu_v, upward_only))[0]


def electrons(mu):
    k, dk = k_grid(m_c, T)
    return np.sum(dk * k**2 / pi**2 * occupations(k, gap, T, mu, mu)[0])


def holes(mu):
    k, dk = k_grid(m_v, T)
    return np.sum(dk * k**2 / pi**2 * occupations(k, gap, T, mu, mu)[3])


W_gap = emission_per_pair(gap)
assert abs(W_gap / (4 * index(gap) * gap * p2 / (3 * c**3)) - 1) < 1e-10

# Equilibrium, intrinsic, wide gap
mu0 = brentq(lambda u: np.log(electrons(u) / holes(u)), 0.3 * gap, 0.7 * gap,
             xtol=1e-14)
n_i = np.sqrt(electrons(mu0) * holes(mu0))
R_micro = rate_microscopic(gap, T, mu0, mu0)
R0 = rate_from_absorption(gap, T, mu0, mu0)
assert abs(R0 / R_micro - 1) < 1e-6

# SI form with x = h nu / kT
kT = sc.k * temp_K


def si_integrand(x):
    w = x * kT / hartree
    alpha_si = absorption(w, gap, T, mu0, mu0) / bohr
    return index(w)**2 * alpha_si * x**2 / np.expm1(x)


x_gap = gap / T
R0_si = (8 * pi * kT**3 / (sc.c**2 * sc.h**3)
         * quad(si_integrand, x_gap, x_gap + 40, epsabs=0, epsrel=1e-9,
                limit=300)[0])
assert abs(R0_si * bohr**3 * time_au / R0 - 1) < 1e-6

# Recombination coefficient and its closed form
B = R0 / n_i**2
B_closed = (emission_per_pair(gap + 1.5 * T) / 2
            * (2 * pi / ((m_c + m_v) * T))**1.5)
assert abs(B_closed / B - 1) < 1e-3

# Narrow gap: stimulated emission matters
gap_n, T_n, mu_n = 0.003, 0.002, 0.0025
R_n_micro = rate_microscopic(gap_n, T_n, mu_n, mu_n)
R_n = rate_from_absorption(gap_n, T_n, mu_n, mu_n)
R_n_up = rate_from_absorption(gap_n, T_n, mu_n, mu_n, upward_only=True)
k, dk = k_grid(m_r, T_n)
f_c, _, _, empty_v = occupations(k, gap_n, T_n, mu_n, mu_n)
w_k = gap_n + k**2 / (2 * m_r)
R_n_stim = np.sum(dk * k**2 / pi**2 * emission_per_pair(w_k) * f_c * empty_v
                  * planck(w_k, T_n))
assert abs(R_n / R_n_micro - 1) < 1e-6
assert abs(R_n_up / (R_n_micro + R_n_stim) - 1) < 1e-6
assert R_n_up / R_n > 1.05

# Injected carriers with separate Fermi levels
n_inj_cm = 1e16
n_inj = n_inj_cm * bohr_cm**3
mu_c = brentq(lambda u: np.log(electrons(u) / n_inj), gap - 20 * T, gap + 10 * T)
mu_v = brentq(lambda u: np.log(holes(u) / n_inj), -10 * T, 20 * T)
R_inj = rate_microscopic(gap, T, mu_c, mu_v)
R_inj_alpha = rate_from_absorption(gap, T, mu_c, mu_v)
assert mu_c - mu_v < gap
assert abs(R_inj_alpha / R_inj - 1) < 1e-6
# 2 percent: slight degeneracy at this density
assert abs(B * n_inj**2 / R_inj - 1) < 0.02

peak = minimize_scalar(
    lambda w: -np.log(spectral_rate(w, gap, T, mu0, mu0)),
    bounds=(gap + 0.01 * T, gap + 5 * T), method="bounded",
    options={"xatol": 1e-10}).x

# ---- Output -----------------------------------------------------------------
to_rate = 1 / (bohr_cm**3 * time_au)
print(f"temperature: {temp_K:.0f} K = {T:.6e} hartree; c = {c:.4f} a.u.")
print(f"gap {gap} hartree; masses {m_c}, {m_v}; reduced {m_r:.5f} (m_e)")
print(f"|p|^2 = {p2} a.u.; index parameters a={eps_a}, b={eps_b}, "
      f"resonance {w_res} hartree")
print(f"at the gap: n = {index(gap):.4f}, n_g = {group_index(gap):.4f}, "
      f"n_g/n = {group_index(gap) / index(gap):.4f}")
print(f"box modes: counted {modes_counted}, formula {modes_formula:.0f}")
print(f"mode decay rate (a.u.): complex root {decay_time:.5e}, "
      f"alpha*v_g {decay_formula:.5e}")
print(f"mode energy density/|E|^2 (a.u.): summed "
      f"{energy_fields + energy_osc:.6f}, formula {energy_formula:.6f}")
print(f"pulse test (a.u.): emission strength {emission_strength:.5e}, "
      f"net absorption*Planck {absorption_times_planck:.5e}")
print("spectrum: (w-gap)/T, w (hartree), n, alpha (1/bohr), Planck number, "
      "rate per volume and energy (a.u.)")
for y in (0.5, 1.0, 2.0, 4.0):
    w = gap + y * T
    print(f"  {y:.1f}  {w:.6f}  {index(w):.4f}  "
          f"{absorption(w, gap, T, mu0, mu0):.4e}  {planck(w, T):.4e}  "
          f"{spectral_rate(w, gap, T, mu0, mu0):.4e}")
w1 = gap + T
a1 = absorption(w1, gap, T, mu0, mu0)
print(f"alpha at gap+T: {a1 / bohr_cm:.4e} 1/cm; "
      f"alpha*c/(n*w) = {a1 * c / (index(w1) * w1):.4f}")
print(f"emission peak: {peak:.6f} hartree; (peak-gap)/T = {(peak - gap) / T:.4f}")
print(f"intrinsic Fermi level above valence edge: {mu0:.6f} hartree")
print(f"intrinsic density: {n_i:.5e} 1/bohr^3 = {n_i / bohr_cm**3:.4e} 1/cm^3")
print(f"emission rate per pair W at gap: {W_gap:.4e} a.u. = "
      f"{W_gap / time_au:.4e} 1/s")
print(f"R0 from absorption: {R0:.6e} a.u.; microscopic sum: {R_micro:.6e} a.u.")
print(f"R0 = {R0 * to_rate:.4e} 1/(cm^3 s); SI form {R0_si * 1e-6:.4e} 1/(cm^3 s)")
print(f"B = {B:.5e} a.u. = {B * bohr_cm**3 / time_au:.4e} cm^3/s")
print(f"B closed form: {B_closed:.5e} a.u.")
print(f"narrow gap: gap {gap_n}, T {T_n}, Fermi level {mu_n} hartree")
print(f"  spontaneous: from absorption {R_n:.5e}, microscopic {R_n_micro:.5e} a.u.")
print(f"  stimulated {R_n_stim:.5e}, upward {R_n_up:.5e} a.u.; "
      f"upward/spontaneous {R_n_up / R_n:.4f}")
print(f"injected n = p = {n_inj_cm:.1e} 1/cm^3; Fermi-level splitting "
      f"{mu_c - mu_v:.6f} hartree")
print(f"  rate: microscopic {R_inj * to_rate:.4e}, from absorption "
      f"{R_inj_alpha * to_rate:.4e} 1/(cm^3 s)")
print(f"  B*n*p = {B * n_inj**2 * to_rate:.4e} 1/(cm^3 s); "
      f"lifetime n/R = {n_inj / R_inj * time_au * 1e9:.2f} ns")
print("done: every assertion held")
```

It prints:

```
temperature: 300 K = 9.500435e-04 hartree; c = 137.0360 a.u.
gap 0.05 hartree; masses 0.1, 0.5; reduced 0.08333 (m_e)
|p|^2 = 0.5 a.u.; index parameters a=6.0, b=4.0, resonance 0.1 hartree
at the gap: n = 3.3665, n_g = 3.8946, n_g/n = 1.1569
box modes: counted 250388, formula 251209
mode decay rate (a.u.): complex root 1.35593e-05, alpha*v_g 1.35593e-05
mode energy density/|E|^2 (a.u.): summed 0.521675, formula 0.521675
pulse test (a.u.): emission strength 4.06302e-04, net absorption*Planck 4.05877e-04
spectrum: (w-gap)/T, w (hartree), n, alpha (1/bohr), Planck number, rate per volume and energy (a.u.)
  0.5  0.050475  3.3716  2.1197e-05  8.4391e-24  2.7952e-35
  1.0  0.050950  3.3767  2.9651e-05  5.1186e-24  2.4239e-35
  2.0  0.051900  3.3874  4.1036e-05  1.8830e-24  1.2886e-35
  4.0  0.053800  3.4102  5.5610e-05  2.5484e-25  2.5738e-36
alpha at gap+T: 5.6033e+03 1/cm; alpha*c/(n*w) = 0.0236
emission peak: 0.050486 hartree; (peak-gap)/T = 0.5112
intrinsic Fermi level above valence edge: 0.026147 hartree
intrinsic density: 1.46664e-18 1/bohr^3 = 9.8974e+06 1/cm^3
emission rate per pair W at gap: 4.3607e-08 a.u. = 1.8028e+09 1/s
R0 from absorption: 5.609016e-38 a.u.; microscopic sum: 5.609016e-38 a.u.
R0 = 1.5648e+04 1/(cm^3 s); SI form 1.5648e+04 1/(cm^3 s)
B = 2.60759e-02 a.u. = 1.5975e-10 cm^3/s
B closed form: 2.60708e-02 a.u.
narrow gap: gap 0.003, T 0.002, Fermi level 0.0025 hartree
  spontaneous: from absorption 2.05256e-16, microscopic 2.05256e-16 a.u.
  stimulated 1.14259e-17, upward 2.16682e-16 a.u.; upward/spontaneous 1.0557
injected n = p = 1.0e+16 1/cm^3; Fermi-level splitting 0.039400 hartree
  rate: microscopic 1.5958e+22, from absorption 1.5958e+22 1/(cm^3 s)
  B*n*p = 1.5975e+22 1/(cm^3 s); lifetime n/R = 626.65 ns
done: every assertion held
```
